# Ground-state inversion splitting of phosphine from a one-dimensional WKB integral: test program

```python
# Result under test: in a one-dimensional model without rotation or nuclear spin, the
# ground-state inversion splitting of a pyramidal hydride XH3 is
#   Delta = omega / sqrt(pi*e) * exp(-K),
#   K = integral of sqrt(2*(V - Vmin - omega/2)) ds between the inner turning points,
# and for phosphine it lies many orders of magnitude below ammonia's 0.8 cm^-1.
# In real phosphine Delta is only the tunnelling contribution. Without rotation, proton
# exchange symmetry allows only one level of the pair; in states rotating about the
# threefold axis, magnetic coupling of the nuclear spins can shift the two parities
# apart by far more than Delta.
# Symbols (hbar = electron mass = 1, energies in hartree, lengths in bohr):
#   theta  angle between an X-H bond and the plane of the hydrogens
#   r      common bond length, following its relaxed value as theta changes
#   s      mass-weighted arc length along the umbrella path
#   V      electronic energy on the path; omega  harmonic frequency of one well
# The WKB formula is compared with even and odd levels found by Numerov integration
# in 100-digit arithmetic, where the tiny difference survives subtraction.
import os
for variable in ("OMP_NUM_THREADS", "OPENBLAS_NUM_THREADS", "MKL_NUM_THREADS"):
    os.environ[variable] = "1"      # one core: extra threads only slow the work
from types import SimpleNamespace
import numpy as np
import mpmath as mp
from numpy.polynomial import Polynomial
from scipy import constants as const
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from pyscf import gto, scf, cc, hessian, lib
from pyscf.mp import MP2
from pyscf.hessian import thermo

lib.num_threads(1)
mp.mp.dps = 100
CM = const.physical_constants["hartree-inverse meter relationship"][0] / 100
BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
DALTON = const.atomic_mass / const.m_e
HZ_PER_CM = 100 * const.c
MASS_H = 1.00783 * DALTON
AMMONIA_MEASURED = 0.8      # cm^-1, rough measured value used as the yardstick


def geometry(r, theta):
    phi = 2 * np.pi * np.arange(3) / 3
    ring = np.column_stack((r * np.cos(theta) * np.cos(phi),
                            r * np.cos(theta) * np.sin(phi), 0 * phi))
    return np.vstack(([0.0, 0.0, r * np.sin(theta)], ring))


def make_molecule(symbol, basis):
    xyz = geometry(2.3, 0.4)
    atoms = [[name, tuple(p)] for name, p in zip([symbol, "H", "H", "H"], xyz)]
    return gto.M(atom=atoms, unit="Bohr", verbose=0, basis=basis)


last_density = {}


def energy(mol, r, theta, frozen, coupled_cluster=False):
    """Frozen-core MP2 energy, or CCSD(T) on request."""
    mol.set_geom_(geometry(r, theta), unit="Bohr")
    mf = scf.RHF(mol)
    mf.chkfile = None
    mf.kernel(dm0=last_density.get(id(mol)))
    assert mf.converged
    last_density[id(mol)] = mf.make_rdm1()
    if coupled_cluster:
        solver = cc.CCSD(mf, frozen=frozen)
        solver.kernel()
        assert solver.converged
        return solver.e_tot + solver.ccsd_t()
    solver = MP2(mf, frozen=frozen)
    solver.kernel()
    return solver.e_tot


def even_polynomial(nodes, values):
    top = nodes[-1]
    count = len(nodes)
    matrix = np.vander((nodes / top) ** 2, count, increasing=True)
    coefficients = np.zeros(2 * count - 1)
    coefficients[::2] = np.linalg.solve(matrix, values) / top ** (2 * np.arange(count))
    return Polynomial(coefficients)


def build_path(nodes, energies, radius, heavy_mass):
    path = SimpleNamespace(top=nodes[-1], heavy_mass=heavy_mass, r=radius)
    path.v = even_polynomial(nodes, energies)
    slope = radius.deriv()
    mu = 3 * MASS_H * heavy_mass / (3 * MASS_H + heavy_mass)

    def metric(t):
        r, dr = radius(t), slope(t)
        dh = dr * np.sin(t) + r * np.cos(t)
        drho = dr * np.cos(t) - r * np.sin(t)
        return mu * dh ** 2 + 3 * MASS_H * drho ** 2

    path.metric = metric
    path.theta_e = brentq(path.v.deriv(), 0.3 * path.top, 0.95 * path.top)
    path.barrier = path.v(0.0) - path.v(path.theta_e)
    return path


def stretch_fit(mol, frozen, centre, theta, spread):
    """Quadratic in 1/r: middle energy, curvature, relaxed length, energy gained."""
    radii = centre * np.array([1 - spread, 1.0, 1 + spread])
    row = np.array([energy(mol, r, theta, frozen) for r in radii])
    a, b, _ = np.polyfit(1 / radii - 1 / centre, row - row[1], 2)
    return row[1], a, 1 / (1 / centre - b / (2 * a)), b ** 2 / (4 * a)


def scan(mol, frozen, r_middle, theta_max, heavy_mass):
    """Relaxed umbrella path, and a path with the bond frozen at its equilibrium length,
    whose energies rest on a quadratic estimate of the bond strain."""
    # Scans run from the pyramidal side, so that the starting density of the planar
    # molecule is not tied to one symmetry.
    angles = theta_max * np.array([0.0, 0.6, 1.0])
    fits = [stretch_fit(mol, frozen, r_middle * (1 + 0.04 * (t / theta_max) ** 2), t, 0.03)
            for t in angles[::-1]][::-1]
    radius = even_polynomial(angles, np.array([f[2] for f in fits]))
    stiffness = even_polynomial(angles, np.array([f[1] for f in fits]))
    nodes = theta_max * np.sin(np.arange(8) * np.pi / 15)
    energies = np.array([energy(mol, radius(t), t, frozen) for t in nodes[::-1]])[::-1]
    zero = energies[0]
    relaxed = build_path(nodes, energies - zero, radius, heavy_mass)
    relaxed.zero = zero
    r_e = radius(relaxed.theta_e)
    strain = stiffness(nodes) * (1 / r_e - 1 / radius(nodes)) ** 2
    rigid = build_path(nodes, energies - zero + strain, Polynomial([r_e]), heavy_mass)
    return relaxed, rigid


gauss_x, gauss_w = np.polynomial.legendre.leggauss(80)


def barrier_action(momentum_squared, turn):
    """Integral of the imaginary momentum from -turn to turn, with x = turn*sin(u)."""
    u = np.pi / 4 * (gauss_x + 1)
    p = np.sqrt(np.maximum(0.0, momentum_squared(turn * np.sin(u))))
    return 2 * np.pi / 4 * np.sum(gauss_w * p * turn * np.cos(u))


def wkb(path, scale=1.0):
    """WKB splitting; scale multiplies the whole potential."""
    bottom = path.v(path.theta_e)
    omega = np.sqrt(scale * path.v.deriv(2)(path.theta_e) / path.metric(path.theta_e))

    def excess(t):
        return scale * (path.v(t) - bottom) - omega / 2

    turn = brentq(excess, 0.0, path.theta_e)
    action = barrier_action(lambda t: 2 * excess(t) * path.metric(t), turn)
    return SimpleNamespace(omega=omega, turn=turn, action=action,
                           splitting=omega / np.sqrt(np.pi * np.e) * np.exp(-action))


def numerical_doublet(potential, length, level=0, n=700):
    """Even level and odd-minus-even difference for an even potential."""
    step = length / n
    v = potential((np.arange(n) + 0.5) * step)
    diagonal = v + 1 / step ** 2
    diagonal[0] -= 0.5 / step ** 2
    guess = eigh_tridiagonal(diagonal, np.full(n - 1, -0.5 / step ** 2),
                             eigvals_only=True, select="i",
                             select_range=(level, level))[0]
    v_mp = [mp.mpf(float(x)) for x in v]
    h2 = mp.mpf(float(step)) ** 2

    def mismatch(e, parity):
        outer, here = mp.mpf(0), mp.mpf(1)
        for vj in reversed(v_mp):
            q = 2 * h2 * (vj - e)
            outer, here = here, (2 + q / (1 - q / 12)) * here - outer
        return here - parity * outer

    levels = []
    start = mp.mpf(float(guess))
    for parity in (1, -1):
        e0, e1 = start, start * (1 + mp.mpf(10) ** -6)
        f0, f1 = mismatch(e0, parity), mismatch(e1, parity)
        done = False
        for _ in range(30):
            if f1 == f0:
                break
            e2 = e1 - f1 * (e1 - e0) / (f1 - f0)
            e0, f0, e1 = e1, f1, e2
            if abs(e1 - e0) < mp.mpf(10) ** -80:
                done = True
                break
            f1 = mismatch(e1, parity)
        assert done
        levels.append(e1)
        start = e1
    return float(levels[0]), float(levels[1] - levels[0])


def arc_potential(path):
    t = np.linspace(0, path.top, 1501)
    s = CubicSpline(t, np.sqrt(path.metric(t))).antiderivative()(t)
    spline = CubicSpline(s, path.v(t) - path.v(path.theta_e))
    return spline, s[-1], float(np.interp(path.theta_e, t, s))


# Prefactor test on a deep quartic double well with omega = 1
height = 30.0
a2 = 8 * height


def quartic(x):
    return height * (1 - x ** 2 / a2) ** 2


x_turn = brentq(lambda x: quartic(x) - 0.5, 0, np.sqrt(a2))
k_quartic = barrier_action(lambda x: 2 * quartic(x) - 1, x_turn)
_, split_quartic = numerical_doublet(quartic, np.sqrt(a2) + 7)
ratio_gauss = np.exp(-k_quartic) / np.sqrt(np.pi * np.e) / split_quartic
ratio_plain = np.exp(-k_quartic) / np.pi / split_quartic
assert abs(ratio_gauss - 1) < 0.03       # remaining error is of order omega/height
assert abs(ratio_plain - 1) > abs(ratio_gauss - 1)

# Electronic energies and umbrella paths
ph3 = make_molecule("P", "6-31+g**")
nh3 = make_molecule("N", "6-31+g**")
p_path, p_rigid = scan(ph3, 5, 0.141 / BOHR_NM, np.radians(50), 30.97376 * DALTON)
n_path, _ = scan(nh3, 1, 0.101 / BOHR_NM, np.radians(45), 14.00307 * DALTON)

for name, mol, frozen, path in (("PH3", ph3, 5, p_path), ("NH3", nh3, 1, n_path)):
    # Fresh calculations between the nodes test the interpolated energy and the
    # relaxation of the bond; one percent of the barrier changes K by about half a percent.
    t = 0.42 * path.top
    fresh, _, _, gain = stretch_fit(mol, frozen, path.r(t), t, 0.02)
    error = (fresh - path.zero - path.v(t)) / path.barrier
    assert abs(error) < 0.01, f"{name} interpolation error / barrier: {error:.4f}"
    assert abs(gain) < 0.01 * path.barrier, f"{name} unrelaxed: {gain / path.barrier:.4f}"
    # Kinetic metric against Cartesian displacements about the centre of mass
    masses = np.array([path.heavy_mass] + 3 * [MASS_H])
    for t in (0.1, 0.3, 0.6):
        d = 1e-4
        move = (geometry(path.r(t + d), t + d) - geometry(path.r(t - d), t - d)) / (2 * d)
        move = move - masses @ move / masses.sum()
        cartesian = np.sum(masses[:, None] * move ** 2)
        assert abs(cartesian / path.metric(t) - 1) < 1e-6

# WKB against the numerical doublets
p_wkb, n_wkb = wkb(p_path), wkb(n_path)
p_pot, p_len, p_arc = arc_potential(p_path)
n_pot, n_len, n_arc = arc_potential(n_path)
p_e0, p_num = numerical_doublet(p_pot, p_len)
n_e0, n_num = numerical_doublet(n_pot, n_len)
p_e1, p_num1 = numerical_doublet(p_pot, p_len, level=1)
for name, estimate, number in (("PH3", p_wkb, p_num), ("NH3", n_wkb, n_num)):
    assert number > 0
    # corrections to the leading formula are of relative order 1/K
    ratio = estimate.splitting / number
    assert abs(ratio - 1) < 4 / estimate.action, f"{name} WKB/numerical: {ratio:.4f}"
control = n_wkb.splitting * CM / AMMONIA_MEASURED
assert 0.1 < control < 10, f"ammonia, computed/measured: {control:.3g}"

# Neglected effects, each expressed as a changed barrier or path. Rescaling the height
# keeps the well angle and the shape of the path. For the larger basis this misleads:
# def2-TZVP energies along the path widen the well angle and slightly lower the splitting.
r_e, t_e, r_flat = p_path.r(p_path.theta_e), p_path.theta_e, p_path.r(0.0)
cc_barrier = -energy(ph3, r_e, t_e, 5, True) + energy(ph3, r_flat, 0.0, 5, True)
big = make_molecule("P", "def2-tzvp")
tz_barrier = -energy(big, r_e, t_e, 5) + energy(big, r_flat, 0.0, 5)
small = make_molecule("P", "6-31g*")


def other_zero_point(r, theta):
    """Zero-point energy in cm^-1 of the five modes other than the umbrella mode."""
    small.set_geom_(geometry(r, theta), unit="Bohr")
    mf = scf.RHF(small)
    mf.kernel(dm0=last_density.get(id(small)))
    assert mf.converged
    last_density[id(small)] = mf.make_rdm1()
    modes = thermo.harmonic_analysis(small, mf.Hessian().kernel())["freq_wavenumber"]
    assert len(modes) == 6
    return 0.5 * float(np.sum(np.real(modes[1:])))


zero_point_change = -other_zero_point(r_e, t_e) + other_zero_point(r_flat, 0.0)
variants = {
    "CCSD(T) barrier": wkb(p_path, cc_barrier / p_path.barrier),
    "def2-TZVP barrier height only, shape unchanged": wkb(p_path, tz_barrier / p_path.barrier),
    "zero-point change": wkb(p_path, 1 + zero_point_change / CM / p_path.barrier),
    "rigid bond": wkb(p_rigid),
    "barrier -10 percent": wkb(p_path, 0.9),
    "barrier +10 percent": wkb(p_path, 1.1),
}


def orders_below(splitting):
    return np.log10(AMMONIA_MEASURED / (splitting * CM))


assert orders_below(p_wkb.splitting) > 8
assert all(orders_below(x.splitting) > 8 for x in variants.values())

# Share of the logarithmic gap between the two molecules that closes when phosphine's
# barrier is lowered to ammonia's height. Raising ammonia's barrier to phosphine's height
# accounts for only about a third, so the share depends on the order of the changes.
lowered = wkb(p_path, n_path.barrier / p_path.barrier)
height_share = (np.log(lowered.splitting / p_wkb.splitting)
                / np.log(n_wkb.splitting / p_wkb.splitting))
assert 0.5 < height_share < 1, f"share of height: {height_share:.3f}"

# Effects of temperature
T = 300.0
kt = const.k * T / (const.h * const.c * 100)
weight = np.exp(-(p_e1 - p_e0) * CM / kt)
over_rate = p_wkb.omega * CM * HZ_PER_CM * np.exp(-p_path.barrier * CM / kt)
frequency = p_wkb.splitting * CM * HZ_PER_CM

print(f"Quartic test, barrier/omega: {height:.0f}; K: {k_quartic:.2f}")
print(f"  WKB/numerical, prefactor 1/sqrt(pi e): {ratio_gauss:.4f}")
print(f"  WKB/numerical, prefactor 1/pi: {ratio_plain:.4f}")
for name, path, est, num, e0, arc in (
        ("PH3", p_path, p_wkb, p_num, p_e0, p_arc),
        ("NH3", n_path, n_wkb, n_num, n_e0, n_arc)):
    print(f"{name} heavy-atom mass: {path.heavy_mass / DALTON:.5f} u")
    print(f"{name} bond, pyramidal: {path.r(path.theta_e) * BOHR_NM:.5f} nm")
    print(f"{name} bond, planar: {path.r(0.0) * BOHR_NM:.5f} nm")
    print(f"{name} equilibrium angle theta: {np.degrees(path.theta_e):.2f} degrees")
    print(f"{name} turning angle theta: {np.degrees(est.turn):.2f} degrees")
    print(f"{name} arc, planar to well: {arc * BOHR_NM / np.sqrt(DALTON):.5f} nm sqrt(u)")
    print(f"{name} barrier: {path.barrier * CM:.0f} cm^-1")
    print(f"{name} harmonic omega: {est.omega * CM:.1f} cm^-1")
    print(f"{name} numerical ground level above minimum: {e0 * CM:.1f} cm^-1")
    print(f"{name} action K: {est.action:.3f}")
    print(f"{name} splitting, WKB: {est.splitting * CM:.3e} cm^-1")
    print(f"{name} splitting, numerical: {num * CM:.3e} cm^-1")
print(f"Hydrogen mass: {MASS_H / DALTON:.5f} u")
print(f"Ammonia yardstick, rough measured: {AMMONIA_MEASURED} cm^-1")
print(f"PH3 WKB splitting as frequency: {frequency:.3e} Hz")
print(f"PH3 time for one passage in the one-dimensional model, h/(2 Delta): {1 / (2 * frequency) / 86400:.3e} days")
print(f"PH3 orders of magnitude below yardstick: {orders_below(p_wkb.splitting):.1f}")
print(f"PH3 splitting at NH3 barrier height: {lowered.splitting * CM:.3e} cm^-1")
print(f"Share of logarithmic gap closed by changing phosphine's height first: {height_share:.2f}")
print(f"PH3 barrier, CCSD(T) same basis: {cc_barrier * CM:.0f} cm^-1")
print(f"PH3 barrier, MP2/def2-TZVP: {tz_barrier * CM:.0f} cm^-1")
print(f"PH3 zero-point change, other modes (HF/6-31G(d)): {zero_point_change:.0f} cm^-1")
for name, est in variants.items():
    print(f"PH3 splitting, {name}: {est.splitting * CM:.2e} cm^-1")
print(f"Temperature: {T:.0f} K")
print(f"PH3 first excited umbrella splitting: {p_num1 * CM:.3e} cm^-1")
print(f"PH3 Boltzmann factor of that level: {weight:.2e}")
print(f"PH3 classical over-barrier rate: {over_rate:.2e} s^-1")
print("finished without a failed check")
```

It prints:

```
Quartic test, barrier/omega: 30; K: 155.37
  WKB/numerical, prefactor 1/sqrt(pi e): 1.0112
  WKB/numerical, prefactor 1/pi: 0.9406
PH3 heavy-atom mass: 30.97376 u
PH3 bond, pyramidal: 0.14069 nm
PH3 bond, planar: 0.13704 nm
PH3 equilibrium angle theta: 31.81 degrees
PH3 turning angle theta: 27.45 degrees
PH3 arc, planar to well: 0.12808 nm sqrt(u)
PH3 barrier: 12092 cm^-1
PH3 harmonic omega: 1067.1 cm^-1
PH3 numerical ground level above minimum: 530.1 cm^-1
PH3 action K: 39.765
PH3 splitting, WKB: 1.962e-15 cm^-1
PH3 splitting, numerical: 1.935e-15 cm^-1
NH3 heavy-atom mass: 14.00307 u
NH3 bond, pyramidal: 0.10116 nm
NH3 bond, planar: 0.09983 nm
NH3 equilibrium angle theta: 20.73 degrees
NH3 turning angle theta: 13.14 degrees
NH3 arc, planar to well: 0.05742 nm sqrt(u)
NH3 barrier: 1515 cm^-1
NH3 harmonic omega: 1041.6 cm^-1
NH3 numerical ground level above minimum: 492.2 cm^-1
NH3 action K: 4.206
NH3 splitting, WKB: 5.314e+00 cm^-1
NH3 splitting, numerical: 4.463e+00 cm^-1
Hydrogen mass: 1.00783 u
Ammonia yardstick, rough measured: 0.8 cm^-1
PH3 WKB splitting as frequency: 5.883e-05 Hz
PH3 time for one passage in the one-dimensional model, h/(2 Delta): 9.837e-02 days
PH3 orders of magnitude below yardstick: 14.6
PH3 splitting at NH3 barrier height: 5.323e-04 cm^-1
Share of logarithmic gap closed by changing phosphine's height first: 0.74
PH3 barrier, CCSD(T) same basis: 12374 cm^-1
PH3 barrier, MP2/def2-TZVP: 11749 cm^-1
PH3 zero-point change, other modes (HF/6-31G(d)): 226 cm^-1
PH3 splitting, CCSD(T) barrier: 1.21e-15 cm^-1
PH3 splitting, def2-TZVP barrier height only, shape unchanged: 3.56e-15 cm^-1
PH3 splitting, zero-point change: 1.33e-15 cm^-1
PH3 splitting, rigid bond: 4.07e-16 cm^-1
PH3 splitting, barrier -10 percent: 1.66e-14 cm^-1
PH3 splitting, barrier +10 percent: 2.56e-16 cm^-1
Temperature: 300 K
PH3 first excited umbrella splitting: 2.977e-13 cm^-1
PH3 Boltzmann factor of that level: 6.41e-03
PH3 classical over-barrier rate: 2.08e-12 s^-1
finished without a failed check
```
